\section*{$G_0W_0$ with Tamm--Dancoff screening as a frequency-independent eigenvalue problem, part 2}

We seek a frequency-independent matrix equivalent to the Dyson equation for $G_0W_0$ (Hedin's equations with unit vertex), in Hartree atomic units. The $n$ real spin orbitals have reference energies $\varepsilon_p$; $i,j,k,l$ are occupied ($o$), $a,b,c,d$ virtual ($v$), $p,q,m$ arbitrary. Coulomb integrals are $(pq|rs)=\langle pr|qs\rangle$. With exchange $\Sigma^x$ and reference potential $v^{xc}$,
\begin{equation}
G(z)=\bigl[z-F-\Sigma^c(z)\bigr]^{-1},\qquad F=\varepsilon+\Sigma^x-v^{xc}.
\label{eq:dyson}
\end{equation}
Let $\Delta_{ia}=\varepsilon_a-\varepsilon_i$, $K_{ia,jb}=(ia|jb)$, $\mathcal V_{pm,jb}=(pm|jb)$. Screening is $W^c=\mathcal V\Pi\mathcal V^T$, with $\Pi_0=g_++g_-$, $g_+=(\omega-\Delta)^{-1}$, $g_-=-(\omega+\Delta)^{-1}$. The RPA sums all chains $\Pi_0+\Pi_0K\Pi_0+\dots$; the Tamm--Dancoff approximation (TDA) drops those mixing $g_+$ and $g_-$. With $A=\Delta+K$, $AX^\nu=\Omega_\nu X^\nu$, $X$ orthogonal and $M^\nu_{pm}=\sum_{jb}(pm|jb)X^\nu_{jb}$, the TDA gives
\begin{equation}
\Sigma^c_{pq}(z)=\sum_{i\nu}\frac{M^\nu_{pi}M^\nu_{qi}}{z-\varepsilon_i+\Omega_\nu}+\sum_{a\nu}\frac{M^\nu_{pa}M^\nu_{qa}}{z-\varepsilon_a-\Omega_\nu}.
\label{eq:sos}
\end{equation}
The sums are the two-hole-one-particle (2h1p) and two-particle-one-hole (2p1h) parts. Generally $\Sigma^c=\sum_su_su_s^T/(z-d_s)=U(z-d)^{-1}U^T$, and for any orthogonal $O$
\begin{equation}
U(z-d)^{-1}U^T=(UO)\,\bigl(z-O^TdO\bigr)^{-1}(UO)^T .
\label{eq:gauge}
\end{equation}
For the RPA, replace $X$ by $\Delta^{1/2}Z_S\Omega_R^{-1/2}$, where $S=\Delta^{1/2}(\Delta+2K)\Delta^{1/2}=Z_S\Omega_R^2Z_S^T$. For a single pair (Section~\ref{sec:onepair}) the TDA residue is one; the RPA residue is $\Delta/\Omega_R=1-K/\Delta+\dots$, with $\Omega_R=\Delta+K-K^2/2\Delta+\dots$.

In Section~\ref{sec:two} one orbital at $f$ couples through $u$ to one pole at $d$. The matrix $h=\begin{pmatrix} f&u\\ u&d\end{pmatrix}$ has eigenvalues
\begin{equation}
E_\pm=\tfrac12(f+d)\pm\tfrac12\sqrt{(f-d)^2+4u^2}.
\label{eq:Epm}
\end{equation}

Numerical tests use water on Hartree--Fock (HF) and PBE references, in the 6-31G basis unless stated otherwise. "The quadrature" is an imaginary-frequency integral for $\Sigma^c$ that needs no eigenvectors; HOMO is the highest occupied orbital.

\section{Undoing the diagonalization}

Fix an occupied $i$ in \eqref{eq:sos}. The spectral resolution of $A$ gives
\begin{equation}
\sum_\nu\frac{X^\nu X^{\nu T}}{z-\varepsilon_i+\Omega_\nu}=(z-\varepsilon_i+A)^{-1}=\bigl[z-(\varepsilon_i-A)\bigr]^{-1},
\end{equation}
and for a fixed virtual $b$ the corresponding sum is $[z-(\varepsilon_b+A)]^{-1}$. This is \eqref{eq:gauge} with $O=X^T$ in each block. Then
\begin{align}
\Sigma^c_{pq}(z)={}&\sum_i\sum_{ja,lc}(pi|ja)\bigl[z-(\varepsilon_i-A)\bigr]^{-1}_{ja,lc}(qi|lc)\nonumber\\
&+\sum_b\sum_{ia,kc}(pb|ia)\bigl[z-(\varepsilon_b+A)\bigr]^{-1}_{ia,kc}(qb|kc).
\label{eq:undone}
\end{align}
A sum of such terms is one resolvent of a block-diagonal matrix, because the inverse of a block-diagonal matrix is taken block by block. Label the 2h1p space by $k[lc]$, with $k$ the hole carried by $G_0$ and $[lc]$ the pair carried by $W$, and the 2p1h space by $[kc]d$, with $d$ the particle carried by $G_0$. The blocks are $C^h=\bigoplus_i(\varepsilon_i-A)$ and $C^p=\bigoplus_b(\varepsilon_b+A)$. In components, using $-\Delta_{ja}=\varepsilon_j-\varepsilon_a$ and, for real orbitals, $(ja|lc)=\langle jc|al\rangle$, $(ia|kc)=\langle ak|ic\rangle$, $(pk|lc)=\langle pc|kl\rangle$, $(pd|kc)=\langle pk|dc\rangle$,
\begin{align}
C^h_{i[ja],k[lc]}&=\delta_{ik}\bigl[(\varepsilon_i+\varepsilon_j-\varepsilon_a)\delta_{jl}\delta_{ac}-\langle jc|al\rangle\bigr],\label{eq:Ch}\\
C^p_{[ia]b,[kc]d}&=\delta_{bd}\bigl[(\varepsilon_a+\varepsilon_b-\varepsilon_i)\delta_{ik}\delta_{ac}+\langle ak|ic\rangle\bigr],\label{eq:Cp}\\
V^h_{p,k[lc]}&=\langle pc|kl\rangle,\qquad V^p_{p,[kc]d}=\langle pk|dc\rangle.\label{eq:V}
\end{align}
With $V=(V^h,V^p)$ and $C=\operatorname{diag}(C^h,C^p)$, equation \eqref{eq:undone} is
\begin{equation}
\Sigma^c(z)=V(z-C)^{-1}V^T .
\label{eq:down}
\end{equation}
The kernel enters $C^h$ with a minus sign because removal poles are measured as the energy of the $N$-electron state minus that of the ion, so an excitation left behind lowers the pole.

Three structural facts can be read from \eqref{eq:Ch}--\eqref{eq:V}. The particle or hole outside the bracket does not interact with the pair while the pair propagates; that interaction would be a vertex correction. There is no 2h1p--2p1h block. And the labels are unrestricted products, $o^2v$ and $ov^2$ of them: $k[lc]$ and $l[kc]$ are different labels, and $k=l$ and $c=d$ are included. They are not determinants, and $C$ is not a configuration-interaction matrix.

The same rotation can be tried on the RPA. The columns of $U$ are then $\mathcal V\Delta^{1/2}Z_S\Omega_R^{-1/2}$, and $O=Z_S^T$ turns them into $\mathcal V\Delta^{1/2}S^{-1/4}$ and the pole matrix into $\varepsilon_b+S^{1/2}$ or $\varepsilon_i-S^{1/2}$. A static symmetric matrix of the same dimension exists, but its elements are matrix roots of $S$. For the TDA the amplitude matrix $X$ is itself orthogonal and drops out, the many-pair version of the unit residue in Section~\ref{sec:onepair}.

The program builds $V$ and $C$ from the element formulas, solves the linear system in \eqref{eq:down}, and tests the result against the quadrature (largest deviation $7.5\times10^{-16}$~Ha on HF and $9.4\times10^{-16}$~Ha on PBE) and against \eqref{eq:sos} at random frequencies just above the real axis, among the poles.

\section{The supermatrix}

Assemble
\begin{equation}
H=\begin{pmatrix}F&V^h&V^p\\ V^{hT}&C^h&0\\ V^{pT}&0&C^p\end{pmatrix}
=\begin{pmatrix}F&V\\V^T&C\end{pmatrix},
\end{equation}
where the first block covers the one-hole and one-particle labels, that is, all $n$ orbitals. Let $\mathcal G_{11}$ and $\mathcal G_{21}$ be the blocks in the first block column of $(z-H)^{-1}$. The first block column of $(z-H)(z-H)^{-1}=1$ reads
\begin{align}
(z-F)\,\mathcal G_{11}-V\mathcal G_{21}&=1,\\
-V^T\mathcal G_{11}+(z-C)\,\mathcal G_{21}&=0.
\end{align}
For $z$ off the spectra of $C$ and $H$, the second line gives $\mathcal G_{21}=(z-C)^{-1}V^T\mathcal G_{11}$, and the first becomes $[z-F-V(z-C)^{-1}V^T]\mathcal G_{11}=1$. By \eqref{eq:down} and \eqref{eq:dyson},
\begin{equation}
\bigl[(z-H)^{-1}\bigr]_{11}=\bigl[z-F-\Sigma^c(z)\bigr]^{-1}=G(z).
\label{eq:main}
\end{equation}
This is the equality with the sum-over-states form, and it is an equality with the full Dyson equation: all off-diagonal elements of $F$ and $\Sigma^c$ are kept and nothing is linearized.

Let $H$ have orthonormal eigenvectors $(y_s,x_s)$ with eigenvalues $E_s$. The spectral form of \eqref{eq:main} is $G(z)=\sum_sy_sy_s^T/(z-E_s)$, and completeness gives $\sum_sy_sy_s^T=1$, so the total spectral weight of each orbital is one. The program tests \eqref{eq:main} by comparing this spectral sum with the inverse of $z-F-\Sigma^c(z)$ built from \eqref{eq:sos}; the largest deviation is $1.1\times10^{-11}$~Ha$^{-1}$ on HF.

For $E$ not an eigenvalue of $C$, the lower rows $V^Ty+Cx=Ex$ give $x=(E-C)^{-1}V^Ty$, and the upper rows $Fy+Vx=Ey$ become
\begin{equation}
\bigl[F+\Sigma^c(E)\bigr]y=Ey.
\label{eq:qp}
\end{equation}
Differentiating \eqref{eq:down} gives $\Sigma^{c\prime}(E)=-V(E-C)^{-2}V^T$, so $x^Tx=-y^T\Sigma^{c\prime}y$. With $y=|y|\,c$ and $c^Tc=1$, normalization reads $|y|^2(1-c^T\Sigma^{c\prime}c)=1$, or
\begin{equation}
Z\equiv y^Ty=\frac1{1-c^T\Sigma^{c\prime}(E)\,c},\qquad 0<Z\le1.
\label{eq:Z}
\end{equation}
An eigenvector with $y=0$ must have $Cx=Ex$ and $Vx=0$. It sits at a pole position of \eqref{eq:sos}, contributes nothing to the residue there, and is invisible in $G$. The program tests \eqref{eq:qp} and \eqref{eq:Z}, with $\Sigma^c$ from the sum over states, for every eigenstate of $H$ with $Z>0.01$. There are 32 of these on HF and 94 on PBE; the largest residual is $4.8\times10^{-12}$~Ha and the largest error in $Z$ is $2.8\times10^{-13}$.

\subsection{Counting the roots}

The weak states can be checked by counting. For real $\omega$ off the spectrum of $C$ put $R=(C-\omega)^{-1}$ and $Q=F+\Sigma^c(\omega)-\omega=F-\omega-VRV^T$. Then
\begin{equation}
H-\omega=\begin{pmatrix}1&VR\\0&1\end{pmatrix}\begin{pmatrix}Q&0\\0&C-\omega\end{pmatrix}\begin{pmatrix}1&0\\RV^T&1\end{pmatrix}.
\end{equation}
To verify, the product of the last two factors has rows $(Q,0)$ and $(V^T,C-\omega)$; multiplying by the first gives the upper row $(Q+VRV^T,\,V)=(F-\omega,\,V)$ and leaves the lower row unchanged. The number of negative eigenvalues of a symmetric matrix is the largest dimension of a subspace on which its quadratic form is negative definite: the span of the negative eigenvectors is such a subspace, and any larger one would intersect the span of the non-negative eigenvectors. The outer factors are an invertible matrix and its transpose, and an invertible map preserves dimensions, so (Sylvester's law of inertia)
\begin{equation}
\#\{E_s<\omega\}=\#\{\text{poles}<\omega\}+\#\{\text{negative eigenvalues of }F+\Sigma^c(\omega)-\omega\}.
\label{eq:inertia}
\end{equation}
The left side needs only $H$, the right side only the sum over states, with poles counted whether or not their residues vanish. The program tests \eqref{eq:inertia} as an equality of integers at 400 random frequencies for each reference.

Between poles each eigenvalue $\lambda_k(\omega)$ of $F+\Sigma^c(\omega)$ has slope $c^T\Sigma^{c\prime}c\le0$ by first-order perturbation theory, so $\lambda_k(\omega)-\omega$ is strictly decreasing and has at most one zero in a pole-free interval. Its slope is $-1/Z(\omega)$, with $Z(\omega)$ the expression \eqref{eq:Z} at $\omega$, so the Newton step is $\omega\to\omega+Z(\lambda_k-\omega)$. This is the iteration whose roots and weights the program tests against the eigenpairs of $H$.

\subsection{The diagonal and linearized equations}

Deleting from $H$ all orbital rows and columns but the one for $p$ leaves $F_{pp}$, one row of $V$ and all of $C$. The derivation of \eqref{eq:main} applies unchanged and gives $[z-F_{pp}-\Sigma^c_{pp}(z)]^{-1}$. The diagonal approximation $E=F_{pp}+\Sigma^c_{pp}(E)$ is thus a supermatrix problem too, with a different matrix for each orbital; the program tests its root and weight against this one-row matrix. Expanding about $\varepsilon_p$, $\Sigma^c_{pp}(E)=\Sigma^c_{pp}(\varepsilon_p)+\Sigma^{c\prime}_{pp}(\varepsilon_p)(E-\varepsilon_p)+r$, and solving for $E-\varepsilon_p$ gives
\begin{equation}
E_{\rm diag}=E_{\rm lin}+Z_0r,\qquad E_{\rm lin}=\varepsilon_p+Z_0\bigl[F_{pp}-\varepsilon_p+\Sigma^c_{pp}(\varepsilon_p)\bigr],
\label{eq:lin}
\end{equation}
with $Z_0=[1-\Sigma^{c\prime}_{pp}(\varepsilon_p)]^{-1}$ and $r=\tfrac12\Sigma^{c\prime\prime}_{pp}(\xi)(E-\varepsilon_p)^2$ for some $\xi$ between the two points, if no pole lies between them. Since $\Sigma^{c\prime\prime}_{pp}=2\sum_su_{ps}^2/(\xi-d_s)^3$, poles below $\xi$ make $r$ positive and poles above make it negative.

One inequality relates the full and diagonal roots. $H$ is block diagonal in the irreducible representations of the point group, since each integral vanishes unless the product of its four orbitals is totally symmetric. Within one block the lowest eigenvalue obeys $\lambda_1(\omega)\le F_{pp}+\Sigma^c_{pp}(\omega)$ by the Rayleigh principle, so $\lambda_1(E_{\rm diag})-E_{\rm diag}\le0$, and a zero of this decreasing function in the same pole-free interval, if there is one, lies at or below $E_{\rm diag}$. For an orbital whose quasiparticle sits on the lowest branch of its symmetry block, $E_{\rm full}\le E_{\rm diag}$ provided that no pole separates the two roots.

\section{Spin, and a model with two orbitals}
\label{sec:spin}

For a closed shell each spatial pair $(ia)$ gives four spin-orbital pairs. The two spin-flip pairs have densities that vanish on summing over $\sigma$, so their rows of $K$ and columns of $\mathcal V$ are zero. The pairs $\alpha\alpha$ and $\beta\beta$ have the same spatial density, so all four spin blocks of $K$ equal the spatial matrix $k_{ia,jb}=(ia|jb)$. In the combinations $(\alpha\alpha\pm\beta\beta)/\sqrt2$ the kernel is $\tfrac12(k\pm k\pm k+k)$, equal to $2k$ for the singlet and zero for the triplet; the cross element $\tfrac12(k-k+k-k)$ vanishes; and the coupling is $(1\pm1)(pm|jb)/\sqrt2$, equal to $\sqrt2\,(pm|jb)$ or zero. The factor $(pm|$ forces $m$ to have the spin of $p$. For each spin of $p$, the coupled part of $H$ is therefore \eqref{eq:Ch}--\eqref{eq:V} in spatial orbitals, with the kernel doubled and $V$ multiplied by $\sqrt2$. With $n,o,v$ now counting spatial orbitals, its dimension is $n+o^2v+ov^2$, against $2n+8o^2v+8ov^2$ in spin orbitals; the surplus beyond two copies consists of invisible states. For water in the STO-3G basis, with five occupied and two virtual orbitals, these are $7+50+20=77$ and $14+400+160=574$. The program tests the downfolded spin-orbital matrix against the spatial sum over states (largest deviation $8.7\times10^{-15}$~Ha) and the HOMO energy from the two, $-0.314864$~Ha in both.

The smallest closed shell has an occupied orbital 1 of even parity and a virtual orbital 2 of odd parity, with an HF reference and $k=(12|12)$. There is one singlet pair, $A=\Delta+2k$, and $H$ has dimension $2+1+1$. Parity makes $(11|12)$ and $(22|12)$ vanish, so orbital 1 couples only to $[12]2$ and orbital 2 only to $1[12]$, both with $u^2=2k^2$. Each parity block is the matrix of Section~\ref{sec:two}. For orbital 1, $f=\varepsilon_1$ and $d=\varepsilon_2+\Delta+2k=\varepsilon_1+2(\Delta+k)$, and \eqref{eq:Epm} gives
\begin{equation}
E_1=\varepsilon_1+(\Delta+k)-\sqrt{(\Delta+k)^2+2k^2}\approx\varepsilon_1-\frac{k^2}{\Delta+k}\qquad(k\ll\Delta).
\label{eq:model}
\end{equation}
With RPA screening, Section~\ref{sec:onepair} with $K=2k$ multiplies $u^2$ by $1-2k/\Delta$ at leading order and moves the pole only at order $k^2$, so the shift becomes $-k^2(1-2k/\Delta)/(\Delta+k)$. In this model the two agree at order $k^2$, and the TDA shift is larger in magnitude, by $2k^3/\Delta^2$ to leading order in $k/\Delta$.

\section{Weak coupling and the Pauli principle}

Scale all two-electron integrals in $V$ and $K$ by $\lambda$ at fixed orbital energies. With $R_i=(z-\varepsilon_i+\Delta)^{-1}$ one has $(z-\varepsilon_i+\Delta+\lambda K)^{-1}=R_i-\lambda R_iKR_i+\dots$, and likewise for particles, so in spin orbitals
\begin{equation}
\Sigma^c_{pq}=\lambda^2\left[\sum_{klc}\frac{\langle pc|kl\rangle\langle qc|kl\rangle}{z+\varepsilon_c-\varepsilon_k-\varepsilon_l}+\sum_{kcd}\frac{\langle pk|dc\rangle\langle qk|dc\rangle}{z+\varepsilon_k-\varepsilon_c-\varepsilon_d}\right]+O(\lambda^3),
\label{eq:second}
\end{equation}
the direct second-order self-energy. The TDA and the RPA share $\Pi_0$ and differ first through the mixed chains of first order in $K$. On the imaginary axis $g_+=-(\Delta-i\nu)^{-1}$ and $g_-=-(\Delta+i\nu)^{-1}=g_+^\dagger$, so
\begin{equation}
\Pi_{\rm RPA}-\Pi_{\rm TDA}=\lambda\bigl(g_+Kg_+^\dagger+g_+^\dagger Kg_+\bigr)+O(\lambda^2),
\end{equation}
which is positive semidefinite. At leading order the TDA over-screens at every imaginary frequency, and with the two factors of $\mathcal V$ the self-energies differ at $\lambda^3$. Halving $\lambda$ should divide both the distance of the TDA from \eqref{eq:second} and its distance from the RPA by eight. The program tests this on the HF reference with $\lambda=0.002$ and $0.001$ and finds $7.996$ and $7.987$. A norm of the form $a\lambda^3(1+c\lambda)$ gives the ratio $8(1+c\lambda)$ to first order, with $\lambda$ the smaller value, so shortfalls of relative size $5\times10^{-4}$ and $1.6\times10^{-3}$ correspond to $|c|$ of order one.

Equation \eqref{eq:second} contains $k=l$, two electrons removed from one spin orbital. If true determinants with $k<l$ were used, the Slater--Condon rules would give the coupling $a_{kl}-a_{lk}$ up to an overall sign, with $a_{kl}=\langle pc|kl\rangle$. With $b_{kl}=\langle qc|kl\rangle$ and a denominator symmetric in $k,l$,
\begin{equation}
\sum_{k<l}(a_{kl}-a_{lk})(b_{kl}-b_{lk})=\tfrac12\sum_{kl}(a_{kl}-a_{lk})(b_{kl}-b_{lk})=\sum_{kl}a_{kl}b_{kl}-\sum_{kl}a_{kl}b_{lk},
\end{equation}
where the last step relabels $k\leftrightarrow l$ in two of the four products. The first sum is the direct term, the second the exchange term, and at $k=l$ they cancel. $GW$ keeps the first and omits the second, so the forbidden labels stay and belong to the identity \eqref{eq:main}. In the two-orbital model the effect is a factor of two: for $p=1\alpha$ the labels have $d=2\alpha$ and pair $1\alpha2\alpha$ (forbidden) or $1\beta2\beta$, each with coupling $k$; deleting the first leaves $u^2=k^2$ and $d-f=2\Delta+k$, a shift $-k^2/2\Delta$ at leading order in place of the $-k^2/\Delta$ of \eqref{eq:model}.

In water with STO-3G, $k=l$ gives $10\times4$ labels and $c=d$ another $10\times4$, 80 in all. The program tests that deleting them changes the HOMO energy; it moves from $-0.314864$ to $-0.313909$~Ha. The shift of $0.00096$~Ha is $1.3\%$ of the correlation correction $-0.314864+0.391074=0.076210$~Ha. Its sign can be derived. The minimal basis has one function of $B_1$ symmetry, the out-of-plane oxygen $p$ orbital, which is the HOMO, and the virtual orbitals are $A_1$ and $B_2$. A label $k[kc]$ has the symmetry of $c$ and is absent from the $B_1$ block; a label $[kc]c$ has the symmetry of $k$ and is present. With $P=C^p-E$ positive definite and $w$ the HOMO row of $V^p$, the particle part of $\Sigma^c$ is $-w^TP^{-1}w=-\max_x(2w^Tx-x^TPx)$, as completing the square shows. Deleting labels restricts $x$ to a subspace and cannot raise the maximum, so $\Sigma^c$ becomes less negative and the root moves up. Neither the sign nor the size of this shift carries over to larger bases. With a virtual $B_1$ orbital, as in 6-31G, labels $k[kc]$ enter the HOMO block too, and deleting them reduces the positive hole part of $\Sigma^c$ and pushes the root down.

The orbital block of the supermatrix resolvent equals the full $G(z)$, so the eigenvalues and orbital weights of $H$ solve the Dyson equation with all off-diagonal elements kept. What remains is a worked example, water in the 6-31G basis, and the conditions and cost of the method.
